# Resistance of a head-to-head transverse wall in a magnetic strip: a program that tests the result

```python
"""Resistance drop of a head-to-head transverse domain wall.

Result under test: drop = 2*a*D/(w*t), for uniform current along x, where
  a = rho_par - rho_perp   anisotropic resistivity difference (ohm m)
  D = wall width parameter, m = (-tanh(x/D), sech(x/D), 0)
  w, t = strip width and thickness.
Also tested: bounds on the effect of non-uniform current, the role of the
mean width, the stray-field energy that sets D, and the spin lag of a carrier
that crosses the wall without collisions.
SI units inside the program; engineering units in the printout.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp, solve_ivp
from scipy.optimize import minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

nm = 1e-9
w, t, D = 200 * nm, 10 * nm, 20 * nm
a = 5e-9
# Rough typical values for thin soft nickel-iron strips
rho_perp = 2.5e-7        # ohm m
Ms = 8.0e5               # A/m
A_ex = 1.3e-11           # J/m
temp_coeff = 2e-3        # 1/K
v_carrier = 5e5          # m/s
E_split = 1.0 * const.e  # J
# Chosen circuit
L_contacts = 2e-6        # m
I_sense = 1e-5           # A

area = w * t
rho_par = rho_perp + a
ratio = a / rho_perp
drop = 2 * a * D / area

# --- Wall profile from its differential equation, lengths in units of D
x0 = np.linspace(0, 10, 101)
guess = np.vstack([np.pi - np.pi / 2 * np.exp(-x0),
                   np.pi / 2 * np.exp(-x0)])
bvp = solve_bvp(lambda x, y: np.vstack([y[1], np.sin(y[0]) * np.cos(y[0])]),
                lambda ya, yb: np.array([ya[0] - np.pi / 2, yb[0] - np.pi]),
                x0, guess, tol=1e-7, max_nodes=20000)
assert bvp.success
xs = np.linspace(0, 10, 4001)
theta = bvp.sol(xs)[0]
assert np.max(np.abs(np.sin(theta) - 1 / np.cosh(xs))) < 2e-4
wall_integral = 2 * np.trapezoid(np.sin(theta)**2, xs) \
    if hasattr(np, "trapezoid") else 2 * np.trapz(np.sin(theta)**2, xs)
assert abs(a * D * wall_integral / area / drop - 1) < 1e-3


# --- Slices in series, with contacts at a finite distance
def series_drop(length):
    def excess(s):
        m = np.array([-np.tanh(s), 1 / np.cosh(s)])
        tensor = rho_perp * np.eye(2) + a * np.outer(m, m)
        return rho_par - tensor[0, 0]
    half = length / (2 * D)
    return 2 * quad(excess, 0, min(half, 30.0), epsabs=1e-18)[0] * D / area


assert abs(series_drop(L_contacts) / drop - 1) < 1e-6
L_short = 60 * nm
assert abs(series_drop(L_short) / (drop * np.tanh(L_short / (2 * D))) - 1) < 1e-6


# --- Two-dimensional current flow by bilinear finite elements
def least_energy(t11, t12, t22, nx, ny, hx, hy, axis):
    """Minimum of the integral of grad(u).T.grad(u), u from 0 to 1 on axis."""
    gauss = [0.5 - 0.5 / np.sqrt(3), 0.5 + 0.5 / np.sqrt(3)]
    local = np.zeros((nx * ny, 4, 4))
    q = 0
    for s in gauss:
        for r in gauss:
            gx = np.array([-(1 - r), 1 - r, -r, r]) / hx
            gy = np.array([-(1 - s), -s, 1 - s, s]) / hy
            xx, yy = np.outer(gx, gx), np.outer(gy, gy)
            xy = np.outer(gx, gy) + np.outer(gy, gx)
            local += hx * hy / 4 * (t11[q].reshape(-1, 1, 1) * xx
                                    + t12[q].reshape(-1, 1, 1) * xy
                                    + t22[q].reshape(-1, 1, 1) * yy)
            q += 1
    i, j = np.meshgrid(np.arange(nx), np.arange(ny), indexing="ij")
    base = (i * (ny + 1) + j).ravel()
    nodes = np.stack([base, base + ny + 1, base + 1, base + ny + 2], axis=1)
    rows = np.repeat(nodes, 4, axis=1).ravel()
    cols = np.tile(nodes, (1, 4)).ravel()
    size = (nx + 1) * (ny + 1)
    K = coo_matrix((local.ravel(), (rows, cols)), shape=(size, size)).tocsr()
    number = np.arange(size)
    pos = number // (ny + 1) if axis == 0 else number % (ny + 1)
    last = nx if axis == 0 else ny
    u = np.where(pos == last, 1.0, 0.0)
    free = np.where((pos > 0) & (pos < last))[0]
    force = -(K @ u)[free]
    u[free] = spsolve(K[free][:, free].tocsc(), force)
    return u @ (K @ u)


def flow_drops(aniso, width_of_y):
    """Lower and upper values of the drop from two dual field problems."""
    nx, ny, half = 160, 80, 200 * nm
    hx, hy = 2 * half / nx, w / ny
    gauss = [0.5 - 0.5 / np.sqrt(3), 0.5 + 0.5 / np.sqrt(3)]
    rxx, rxy, ryy = [], [], []
    for s in gauss:
        for r in gauss:
            x = -half + (np.arange(nx)[:, None] + s) * hx
            y = (np.arange(ny)[None, :] + r) * hy
            arg = x / width_of_y(y)
            mx, my = -np.tanh(arg), 1 / np.cosh(arg)
            rxx.append(rho_perp + aniso * mx**2)
            rxy.append(aniso * mx * my)
            ryy.append(rho_perp + aniso * my**2)
    rxx, rxy, ryy = np.array(rxx), np.array(rxy), np.array(ryy)
    det = rxx * ryy - rxy**2
    g_sheet = least_energy(ryy / det, -rxy / det, rxx / det,
                           nx, ny, hx, hy, 0)
    r_sheet = least_energy(ryy, -rxy, rxx, nx, ny, hx, hy, 1)
    r_domain = (rho_perp + aniso) * 2 * half / area
    return r_domain - r_sheet / t, r_domain - 1 / (g_sheet * t)


def straight(y):
    return D + 0 * y


def wedge(y):
    return D * (0.5 + y / w)


flow_low, flow_high = flow_drops(a, straight)
bound_high = drop * (1 + ratio / 3)
# 2e-4 and 2e-3 allow for the finite mesh
assert drop * (1 - 2e-4) <= flow_low <= flow_high * (1 + 1e-7)
assert flow_high <= bound_high * (1 + 2e-4)
a_big = 0.5 * rho_perp
big_low, big_high = flow_drops(a_big, straight)
big_drop = 2 * a_big * D / area
assert big_drop * 1.005 < big_low <= big_high
assert big_high <= big_drop * (1 + 0.5 / 3) * (1 + 2e-3)
wedge_low, wedge_high = flow_drops(a, wedge)
assert abs(wedge_low / drop - 1) < ratio
assert abs(wedge_high / drop - 1) < ratio

# --- Stray-field energy of the wall per cross-section area (J/m^2)
g, gw = np.polynomial.legendre.leggauss(48)
g, gw = (g + 1) / 2, gw / 2
p, pw = g**3, 3 * g**2 * gw      # nodes crowded towards zero


def stray_real(width):
    s = 25 * p
    X, Xw = width * s, 25 * width * pw
    c_vol = np.where(s < 1e-2, 4 / 3,
                     4 * (s / np.tanh(s) - 1) / np.sinh(s)**2) / width
    c_edge = width * 2 * s / np.sinh(s)
    u, v = w * p, t * p
    r = np.sqrt(X[:, None, None]**2 + u[None, :, None]**2
                + v[None, None, :]**2)
    vol = 8 * np.einsum("i,j,k,ijk->", c_vol * Xw, (w - u) * w * pw,
                        (t - v) * t * pw, 1 / r, optimize=True)
    r2 = X[:, None]**2 + v[None, :]**2
    edge = 8 * np.einsum("i,k,ik->", c_edge * Xw, (t - v) * t * pw,
                         1 / np.sqrt(r2) - 1 / np.sqrt(r2 + w**2))
    return const.mu_0 * Ms**2 / (8 * np.pi) * (vol + edge) / area


def stray_fourier(width):
    kx, kxw = 10 / width * p, 10 / width * pw
    period = 2 * np.pi / w
    h, hw = np.polynomial.legendre.leggauss(6)
    h, hw = (h + 1) / 2, hw / 2
    panels = np.arange(1, 1500)
    ky = np.concatenate([period * p,
                         (period * (panels[:, None] + h)).ravel()])
    kyw = np.concatenate([period * pw, np.tile(period * hw, len(panels))])
    z = np.pi * kx * width / 2
    f_vol, f_edge = 2 * z / np.sinh(z), np.pi * width / np.cosh(z)
    k2 = kx[:, None]**2 + ky[None, :]**2
    q = np.sqrt(k2) * t
    film = t * (1 + np.expm1(-q) / q)
    window = (w * np.sinc(ky * w / (2 * np.pi)))**2
    charge2 = window * (f_vol[:, None]**2 + (ky * f_edge[:, None])**2)
    total = kxw @ (charge2 * film / k2) @ kyw / np.pi**2
    return const.mu_0 * Ms**2 / 2 * total / area


# 0.5 percent covers the cut-off of the slowly falling Fourier tail
for width in (D, 50 * nm):
    assert abs(stray_fourier(width) / stray_real(width) - 1) < 5e-3


def wall_energy(width_nm, K=0.0):
    width = width_nm * nm
    return 2 * A_ex / width + stray_real(width) + 2 * K * width


relaxed = minimize_scalar(wall_energy, bounds=(5, 180), method="bounded",
                          options={"xatol": 1e-3})
D_relaxed = relaxed.x * nm
assert 6 < relaxed.x < 175
K_hold = -(wall_energy(20.5) - wall_energy(19.5)) / (1.0 * nm) / 2
held = minimize_scalar(lambda s: wall_energy(s, K_hold), bounds=(5, 180),
                       method="bounded", options={"xatol": 1e-3})
assert abs(held.x - 20) < 0.1
drop_relaxed = 2 * a * D_relaxed / area

# --- Carrier spin crossing the wall without collisions: lag behind the
# magnetization. In nickel-iron the free path is normally shorter than the
# wall. Collisions can then raise the squared lag by orders of magnitude if
# the spins relax slowly, so R_lag is not an estimate for a real strip.
lag = const.hbar * v_carrier / (E_split * D)


def precession(s, S):
    mx, my = -np.tanh(s), 1 / np.cosh(s)
    return np.array([my * S[2], -mx * S[2], mx * S[1] - my * S[0]]) / lag


start = np.array([np.tanh(10.0), 1 / np.cosh(10.0), 0.0])
path = np.linspace(-10, 10, 4001)
spin = solve_ivp(precession, (-10, 10), start, method="DOP853",
                 t_eval=path, rtol=1e-9, atol=1e-11)
assert spin.success
assert abs(np.max(np.abs(spin.y[2])) / lag - 1) < 0.01
lag_integral = np.sum(spin.y[2]**2) * (path[1] - path[0])
assert abs(lag_integral / (2 * lag**2) - 1) < 0.01
R_lag = rho_par * 2 * D * lag**2 / area

# --- Circuit numbers
R_back = rho_par * L_contacts / area
dT_mimic = drop / (R_back * temp_coeff)

print("INPUTS")
print(f"strip width                        {w/nm:.0f} nm")
print(f"strip thickness                    {t/nm:.0f} nm")
print(f"wall width parameter D             {D/nm:.0f} nm")
print(f"resistivity difference a           {a:.1e} ohm m")
print(f"rho_perp (rough)                   {rho_perp:.2e} ohm m")
print(f"rho_par                            {rho_par:.2e} ohm m")
print(f"a/rho_perp                         {100*ratio:.2f} percent")
print(f"magnetization (rough)              {Ms/1e3:.0f} kA/m")
print(f"exchange stiffness (rough)         {A_ex*1e12:.0f} pJ/m")
print(f"temperature coefficient (rough)    {temp_coeff:.4f} 1/K")
print(f"carrier speed (rough)              {v_carrier:.1e} m/s")
print(f"exchange splitting (rough)         {E_split/const.e:.1f} eV")
print(f"contact distance                   {L_contacts/nm:.0f} nm")
print(f"sense current                      {I_sense*1e6:.0f} uA")
print("MAIN RESULT")
print(f"cross-section                      {area/nm**2:.0f} nm2")
print(f"integral of sin^2, from profile    {wall_integral:.4f} D")
print(f"effective length 2D                {2*D/nm:.0f} nm")
print(f"resistance drop                    {drop:.4f} ohm")
print(f"drop by quadrature                 {series_drop(L_contacts):.4f} ohm")
print(f"drop if 20 nm meant pi*D           {drop/np.pi:.4f} ohm")
print(f"drop, contacts 60 nm apart         {series_drop(L_short):.4f} ohm")
print(f"background resistance              {R_back:.1f} ohm")
print(f"drop/background                    {100*drop/R_back:.4f} percent")
print(f"voltage signal                     {drop*I_sense*1e6:.3f} uV")
print("NON-UNIFORM CURRENT")
print(f"analytic upper bound on drop       {bound_high:.5f} ohm")
print(f"2D flow, lower value               {flow_low:.5f} ohm")
print(f"2D flow, upper value               {flow_high:.5f} ohm")
print(f"a/rho_perp=0.5: 2D/simple, lower   {big_low/big_drop:.4f}")
print(f"a/rho_perp=0.5: 2D/simple, upper   {big_high/big_drop:.4f}")
print(f"D from 10 to 30 nm, lower          {wedge_low:.5f} ohm")
print(f"D from 10 to 30 nm, upper          {wedge_high:.5f} ohm")
print("OTHER NEGLECTED EFFECTS")
print(f"relaxed D of soft strip (1D model) {D_relaxed/nm:.1f} nm")
print(f"drop at relaxed D                  {drop_relaxed:.3f} ohm")
print(f"anisotropy that holds D = 20 nm    {K_hold/1e3:.1f} kJ/m3")
print(f"spin lag at centre, no collisions  {lag:.4f} rad")
print(f"spin-lag R, no collisions (order)  {R_lag*1e3:.2f} mohm")
print(f"temperature change equal to drop   {dT_mimic:.3f} K")
print("ALL CHECKS PASSED")
```

Running it gives:

```
INPUTS
strip width                        200 nm
strip thickness                    10 nm
wall width parameter D             20 nm
resistivity difference a           5.0e-09 ohm m
rho_perp (rough)                   2.50e-07 ohm m
rho_par                            2.55e-07 ohm m
a/rho_perp                         2.00 percent
magnetization (rough)              800 kA/m
exchange stiffness (rough)         13 pJ/m
temperature coefficient (rough)    0.0020 1/K
carrier speed (rough)              5.0e+05 m/s
exchange splitting (rough)         1.0 eV
contact distance                   2000 nm
sense current                      10 uA
MAIN RESULT
cross-section                      2000 nm2
integral of sin^2, from profile    2.0000 D
effective length 2D                40 nm
resistance drop                    0.1000 ohm
drop by quadrature                 0.1000 ohm
drop if 20 nm meant pi*D           0.0318 ohm
drop, contacts 60 nm apart         0.0905 ohm
background resistance              255.0 ohm
drop/background                    0.0392 percent
voltage signal                     1.000 uV
NON-UNIFORM CURRENT
analytic upper bound on drop       0.10067 ohm
2D flow, lower value               0.10049 ohm
2D flow, upper value               0.10050 ohm
a/rho_perp=0.5: 2D/simple, lower   1.1040
a/rho_perp=0.5: 2D/simple, upper   1.1045
D from 10 to 30 nm, lower          0.10044 ohm
D from 10 to 30 nm, upper          0.10044 ohm
OTHER NEGLECTED EFFECTS
relaxed D of soft strip (1D model) 44.1 nm
drop at relaxed D                  0.220 ohm
anisotropy that holds D = 20 nm    55.0 kJ/m3
spin lag at centre, no collisions  0.0165 rad
spin-lag R, no collisions (order)  1.38 mohm
temperature change equal to drop   0.196 K
ALL CHECKS PASSED
```
